Choosing matching k-point meshes for primitive surface cells and supercells

**Definitions and conventions**

The setting discussed here is the number of k-points along each in-plane reciprocal vector, together with the offset of the mesh from Gamma, the point k = 0. The model is a flat square lattice of identical atoms with spacing a. Atom positions are a·r, where r = (x, y) has integer components. Each atom carries one orbital, orbitals on different atoms are orthogonal, and the atomic level is the energy zero. The Hamiltonian element between atoms separated by d is h(d): it equals −t for the four nearest neighbours, −t' for the four diagonal neighbours, and zero otherwise. Electrons are independent, and spin gives a factor 2.

Wavevectors are written as fractions of reciprocal vectors. In the primitive cell, k = (k₁, k₂) means the wavevector (2π/a)k. In a supercell of n by n atoms, K means (2π/na)K. Adding an integer vector to k or K changes nothing physical. A mesh with M divisions and offset s, measured in mesh steps, is

K = (m + s)/M, with m₁ and m₂ each running from 0 to M − 1.

Here s = 0 is a Gamma-centred mesh, and s = 1/2 shifts it by half a step in both directions.

**The primitive band**

Apply the Hamiltonian to the wave ψ(r) = exp(2πi k·r):

(Hψ)(r) = Σ_d h(d) ψ(r + d) = [Σ_d h(d) exp(2πi k·d)] ψ(r).

The bracket is the energy. The neighbours at ±1 along one axis give exp(iθ) + exp(−iθ) = 2cos θ, with θ = 2πk₁ or 2πk₂. The four diagonal neighbours give the product of two such sums. Hence

ε(k) = −2t(cos 2πk₁ + cos 2πk₂) − 4t' cos 2πk₁ cos 2πk₂.

**The supercell matrix**

Write each position as r = nT + q, where T labels the supercell and q the atom inside it, with components from 0 to n − 1. A Bloch state of the supercell has the form ψ(nT + q) = exp(2πi K·T) c_q. Inserting it in the Hamiltonian and reading off the home cell T = 0 gives

H_qq'(K) = Σ_d h(d) exp(2πi K·T), summed over those d for which q + d = nT + q'.

As an algorithm:

1. For each mesh point K, start from a zero matrix of size n² by n².
2. For each atom q and each neighbour vector d, divide q + d by n, component by component. The integer quotient, rounded down, is T; the remainder is q'.
3. Add h(d) exp(2πi K·T) to the element (q, q').
4. Diagonalise and keep all n² levels.
5. After the last K, find one chemical potential for the complete set of levels.

Step 3 must add and not overwrite. For n = 2, the right neighbour of atom (0, 0) is atom (1, 0) in the same cell. Its left neighbour is also an atom (1, 0), but in the cell T₁ = −1. The element is therefore

H = −t[1 + exp(−2πi K₁)].

At Gamma this is −2t. Overwriting would leave −t and lose half the coupling.

**Why the levels fold exactly**

Choose k so that nk = K + g, where g is an integer vector. The primitive wave at position nT + q is

exp[2πi k·(nT + q)] = exp(2πi K·T) exp(2πi g·T) exp(2πi k·q).

The middle factor is 1 because g·T is an integer. The wave is thus also a supercell Bloch state at K, with normalised coefficients c_q = exp(2πi k·q)/n. It was already an eigenstate of the Hamiltonian, so its energy in the supercell is ε(k).

Two choices g and g' have the overlap

(1/n²) Σ_q exp[2πi (g' − g)·q/n].

This is a product of two geometric sums. It vanishes unless g and g' are equal modulo n in both components. Taking g₁ and g₂ from 0 to n − 1 gives n² orthogonal vectors, which exhaust the n² supercell states at K.

The 4 by 4 matrix of the 2 by 2 supercell can also be solved directly. For one direction, define the matrix X with zero diagonal and off-diagonal elements 1 + exp(∓2πi K₁). Their modulus is 2|cos πK₁|, so the eigenvalues of X are ±2|cos πK₁|. Let Y be the corresponding matrix for the other direction. It acts on a different coordinate and commutes with X. The Hamiltonian is −t(X + Y) − t'XY, so with independent signs η₁, η₂ = ±1 its levels are

E = −2t(η₁|cos πK₁| + η₂|cos πK₂|) − 4t' η₁η₂ |cos πK₁ cos πK₂|.

This is the folded band again: k₁ = K₁/2 and k₁ = K₁/2 + 1/2 give cos 2πk₁ = ±cos πK₁.

**The rule for the mesh**

Insert K = (m + s)/M in k = (K + g)/n:

k = (m + Mg + s)/(nM).

In each direction, j = m + Mg takes every integer from 0 to nM − 1 once, because m is the remainder and g the quotient on division of j by M. The corresponding primitive mesh therefore has N = nM divisions and the same offset s in mesh steps. For n = 2, M = 3 and s = 0, the supercell mesh is the Gamma-centred primitive 6 by 6 mesh.

The directions are independent. A supercell with n₁ by n₂ atoms needs M₁ = N₁/n₁ and M₂ = N₂/n₂. A primitive 5 by 5 mesh has no counterpart in a 2 by 2 supercell, since its 25 levels cannot be divided into groups of four.

The offset needs attention when a mesh is generated automatically. The Monkhorst–Pack formula places points at (2p − M − 1)/(2M), with p = 1 to M. For M = 3 these are −1/3, 0 and 1/3, which include Gamma. For M = 6 they are ±1/12, ±3/12 and ±5/12, which do not. Using this formula for both cells therefore gives two different samplings here, as it does whenever M is odd and n is even. Gamma-centring should be requested explicitly for both.

The levels were compared for (n, M) = (2, 3), (3, 2), (2, 4) and (3, 3), each with s = 0 and s = 1/2. In all eight cases the sorted supercell and primitive levels agreed within a tolerance of about one part in 10⁵.

**From equal levels to equal energies**

Let τ be the smearing energy and f = 1/{exp[(ε − μ)/τ] + 1}. With N_e electrons per atom, the primitive chemical potential μ satisfies

(2/N²) Σ_k f = N_e.

The supercell contains n²N_e electrons and is sampled at M² points:

(2/M²) Σ_K Σ_levels f = n²N_e.

Dividing by n² and using N = nM gives the primitive equation, with the same levels. Its left side increases steadily with μ, so the solution is unique. The band energy per atom is then also the same:

E = (2/N²) Σ f ε.

So is the electronic free energy per atom,

A = E + (2τ/N²) Σ [f ln f + (1 − f) ln(1 − f)],

in which the added term is negative or zero and equals minus temperature times entropy.

One chemical potential must serve the whole mesh. If each k-point is instead forced to hold its own 0.6 electrons, every primitive level has the same occupation. The energy is then proportional to the mesh average of ε, which is zero because the cosines sum to zero. In the supercell, the electrons at one K can still choose among four levels, and the same prescription gives −0.724 eV per atom for the example below. Separate filling is harmless in the low-smearing limit of an insulator whose gap separates the same number of filled bands at every k.

**Worked example**

Take a = 0.29 nm, t = 0.50 eV, t' = 0.05 eV, N_e = 0.60 and τ = 0.100 eV. Both meshes have the physical step 2π/(6a) = 3.611 nm⁻¹.

At K = (1/3, 0), the four primitive points and their energies are:

k = (1/6, 0): −1.0(0.5 + 1) − 0.2(0.5) = −1.6 eV
k = (4/6, 0): −1.0(−0.5 + 1) − 0.2(−0.5) = −0.4 eV
k = (1/6, 3/6): −1.0(0.5 − 1) − 0.2(−0.5) = 0.6 eV
k = (4/6, 3/6): −1.0(−0.5 − 1) − 0.2(0.5) = 1.4 eV

Diagonalising the supercell matrix gives these same four numbers. Over all nine K-points, the folded waves satisfy the eigenvalue equation with a largest residual of 6 × 10⁻¹⁶ eV.

The total can be followed by hand. The lowest levels of the 6 by 6 mesh are −2.2 eV at one point, and −1.6, −1.05 and −0.4 eV at four points each. The 36 atoms supply 21.6 electrons. Without smearing, the first nine points take 18, and 3.6 remain for the level at −0.4 eV:

E = [2(−2.2) + 8(−1.6) + 8(−1.05) + 3.6(−0.4)]/36 = −0.751 eV per atom.

Smearing raises this to −0.7490 eV, or −0.02753 hartree. The supercell gives the same value, with a difference of 1 × 10⁻¹⁶ eV. Both cells have μ = −0.4265 eV and A = −0.7669 eV per atom. A periodic lattice of 36 atoms, diagonalised without any Bloch phases, reproduces all three quantities within about one part in 10⁵. It is the limiting case n = 6, M = 1, in which Gamma alone carries the whole mesh.

Shifting the primitive mesh by half a step changes E to −0.7451 eV, a difference of only 4 meV per atom. The chemical potential moves much further, to −0.693 eV. On the shifted mesh the partly filled level lies at −0.866 eV and has f = 0.85, so μ ≈ −0.866 + 0.1 ln(0.85/0.15) = −0.693 eV. On the Gamma-centred mesh it lies at −0.4 eV with f = 0.43. Comparing μ as well as E therefore exposes a wrong offset more clearly in this example.

**Equivalent does not mean converged**

Folding shows that two calculations use the same sampling. It does not show that the sampling is fine enough. At the same smearing and filling, a 240 by 240 primitive mesh gives −0.7465 eV per atom. The error of the 6 by 6 mesh relative to this is −2.5 meV. A primitive 3 by 3 mesh gives −0.6400 eV, an error of +107 meV. It has one point at −2.2 eV and the next four at −0.4 eV, with none of the intermediate levels that the finer mesh contains.

Equal division numbers in cells of different size are therefore not equal samplings. What must match is the physical step and the offset.

**Use in an adsorption energy**

Place a one-orbital adsorbate on top of one atom in each 2 by 2 cell. Its level is ε_a = −1.00 eV, its matrix element with that atom is −0.80 eV, and it brings one electron. The geometry is fixed. The band part of the adsorption energy is

E_ads = E(cell with adsorbate) − 4E(clean, per atom) − ε_a.

The first term, on the 3 by 3 supercell mesh, is −4.987 eV. With the clean energy from the matching primitive 6 by 6 mesh,

E_ads = −4.987 + 4(0.7490) + 1.000 = −0.991 eV.

With the clean energy from a primitive 3 by 3 mesh,

E_ads = −4.987 + 4(0.6400) + 1.000 = −1.427 eV.

The difference of 0.436 eV is four times the difference between the clean energies per atom. The reference error grows with the number of surface atoms in the cell.

A 24 by 24 supercell mesh with its matching 48 by 48 clean reference gives −1.013 eV. The matched result is thus 22 meV too high, and the mismatched one 0.41 eV too low. Matching does not guarantee that errors cancel. Here the clean reference, −4E, contributes about +10 meV to the matched error, and the cell with the adsorbate contributes about +12 meV, so the two add.

The clean reference is also cheaper in the primitive cell. If the cost of diagonalisation grows as the cube of the matrix size and symmetry is not used, the supercell costs (N/n)²(n²)³ = N²n⁴, against N² for the primitive cell. For n = 2 the ratio is 16.

**When the equality fails**

The proof needs the Hamiltonian to be unchanged by every primitive translation. An adsorbate breaks this condition, so the covered surface has no primitive calculation to match. So does a distortion. Adding site energies of ±0.20 eV in a checkerboard pattern lowers A by 12 meV per atom on the same 3 by 3 supercell mesh.

The sign follows from two facts. A translation by one atom reverses the pattern, so A(δ) = A(−δ) for pattern amplitude δ. At fixed electron number, A is also the minimum, over all electronic states, of a quantity linear in δ, and such a minimum is concave. Hence A(0) ≥ [A(δ) + A(−δ)]/2 = A(δ).

In a self-consistent mean-field calculation, a primitive solution repeated over the supercell remains a solution when the basis and all other numerical settings are equivalent. The larger cell may also admit solutions of lower symmetry. A mismatch can then mean that the two runs have reached different electronic states.

**Relation to a real surface**

The example is in the rough regime of the square (100) face of an fcc metal: the atomic spacing is typical, and the band is several eV wide. Its width, from −2.2 to 1.8 eV, is 4 eV; the broad s–p bands of such metals are wider, roughly 10 eV. A real surface also has several orbitals per atom and layers beneath it. Stacking five model layers directly above one another, with interlayer hopping 0.50 eV and the same filling, lowers the energy by 0.10 eV per atom, about 13% of the single-layer value. This on-top stacking gives each atom one bond per adjacent layer. On an fcc (100) face the layers sit in hollow sites with four such bonds, and the same hopping then lowers the energy by 0.49 eV per atom, about 65%.

An on-site repulsion U = 2 eV would raise the free energy per atom by at most UN_e²/4 = 0.18 eV. It cannot lower it, because the repulsion is never negative. The upper limit follows from using the independent-electron state as a trial state, in which a site is doubly occupied with probability (N_e/2)².

At a process temperature of 500 K, τ is 0.043 eV, and E on the dense mesh is 7 meV per atom lower than with the chosen smearing. Reducing the coverage from 1/4 to 1/16 changes the band part of the adsorption energy from −1.013 to −1.108 eV. Almost all of this change comes from the shift of μ. The adsorbate lowers μ by 0.34 eV in the 2 by 2 cell and by 0.08 eV in the 4 by 4 cell. With μ held at its clean value, the adsorption free energy moves only from −1.129 to −1.126 eV. On a thick metal the layers beneath largely pin μ, so this coverage dependence is mainly a feature of the single-layer model. The model omits the repulsion between ion cores and the Coulomb cost of charging the adsorbate. Its adsorption number therefore cannot select the binding site of a precursor.

**Guidance**

1. Choose a primitive mesh whose divisions are multiples of the supercell sides, and divide by those sides to obtain the supercell mesh. This rule is for supercell vectors that are whole multiples of the primitive ones; for a √2 by √2 cell turned by 45°, no regular mesh along its own reciprocal vectors reproduces a square primitive mesh. If N is even, the N by N primitive points can instead be folded into the rotated cell and supplied as an explicit list of N²/2 points with equal weights.
2. Give both meshes the same offset in mesh steps, and inspect the generated points if the convention is uncertain.
3. Keep the electrons per atom, the smearing and the basis the same, and use one chemical potential per calculation.
4. Before adding an adsorbate, compare E, A and μ for the clean, undistorted supercell with the primitive values. A discrepancy above the numerical tolerance points to a difference in settings or in electronic state.
5. Then refine both meshes together until the adsorption energy itself is stable. Agreement in the clean test does not replace this step.

The numerical output below lists the values to more digits.

Computed results

```
Atom spacing: 0.29 nm
6x6 mesh step: 3.611 1/nm
Hopping t, t': 0.50, 0.05 eV
Electrons per atom: 0.60
Smearing: 0.100 eV = 1160 K
Gamma matrix element, adjacent atoms: -1.000 eV
Folding of K = (1/3, 0):
  k = (1/6, 0/6): -1.6000 eV
  k = (4/6, 0/6): -0.4000 eV
  k = (1/6, 3/6): 0.6000 eV
  k = (4/6, 3/6): 1.4000 eV
  supercell levels (eV): -1.6000 -0.4000 0.6000 1.4000
Largest eigenvector residual: 6.2e-16 eV
Primitive 6x6 mu: -0.42652180 eV
Primitive 6x6 E per atom: -0.74900203 eV
Primitive 6x6 A per atom: -0.76685722 eV
Supercell 3x3 mu: -0.42652180 eV
Supercell 3x3 E per atom: -0.74900203 eV
Supercell 3x3 A per atom: -0.76685722 eV
E per atom, supercell: -0.02752532 hartree
E difference per atom: 1.1e-16 eV
Shifted primitive 6x6 E per atom: -0.745111 eV
Shifted primitive 6x6 mu: -0.693115 eV
Primitive 3x3 E per atom: -0.639999 eV
Separate filling, primitive E: 0.000000 eV (size)
Separate filling, supercell E: -0.724396 eV
Adsorbate level, hopping: -1.00, 0.80 eV
Cell with adsorbate E: -4.98704 eV
Adsorption band energy, matched: -0.99103 eV
Adsorption band energy, mismatched: -1.42705 eV
Adsorption band energy, dense mesh: -1.01258 eV
Same, coverage 1/16, dense mesh: -1.10754 eV
Dense primitive E per atom: -0.746508 eV
6x6 mesh error per atom: -2.494 meV
3x3 mesh error per atom: 106.510 meV
Process temperature: 500 K = 0.0431 eV
E(smearing)-E(process T): 6.832 meV/atom
Stack: 5 layers, interlayer hopping 0.50 eV
E(stack)-E(one layer): -0.0999 eV/atom
Checkerboard site energy: +/-0.20 eV
Checkerboard change of A: -12.344 meV/atom
On-site repulsion U: 2.00 eV
Upper bound of repulsion shift: 0.180 eV/atom
```
